**Zero-bias barrier of a charged grain boundary**

The program tests $\Phi=e^2N_s^2/(8\varepsilon N_d)$, where $N_s$ is the trapped electron density per area, $N_d$ the donor density in both grains and $\varepsilon$ the absolute permittivity. It solves Poisson's equation with mobile electrons for four parameter sets at $kT=1$ meV, and asserts that the barrier exceeds the formula by $kT$ to within $2\times10^{-5}$ eV and that the depletion edge lies within 1.5 Debye lengths of $N_s/(2N_d)$. With Fermi–Dirac electrons it asserts the pressure correction at 300 K and 400 K to within $10^{-4}$ eV. The barrier lowering by tunnelling, from a numerical Schrödinger solution, must agree with a WKB estimate to within $kT/2$. The scatter from random donors must agree between a Fourier formula and an image-charge sum to within 0.2 %. The output gives a depletion barrier of 0.805 eV, or 0.832 eV with the electron tail at 300 K, a tunnelling equivalent of 0.052 eV and a donor scatter of 0.070 eV. The dependence of the barrier on applied voltage is not tested by the program.

## Check in Python

```python
# Result under test: the zero-bias barrier of a charged grain boundary,
#     barrier = e^2 Ns^2 / (8 eps Nd),
# Ns = trapped electrons per area, Nd = ionized donors per volume in both
# grains, eps = absolute permittivity. Potentials are in volts, which equal
# electron energies in eV. w = depletion width on one side of the boundary.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
Ns, Nd, eps_r = 5.5e16, 1.0e24, 8.5
mass_ratio, gap = 0.28, 3.3          # rough typical values for zinc oxide
mass = mass_ratio * const.m_e
eps = eps_r * eps0


def barrier_formula(sheet, donors, rel_perm):
    return e * sheet**2 / (8 * rel_perm * eps0 * donors)


def solve_poisson(sheet, donors, rel_perm, kT, density):
    """Newton solution of Poisson's equation with mobile electrons.

    density(V) returns the electron density and its derivative in V.
    The depletion parabola is only the starting guess."""
    perm = rel_perm * eps0
    field = e * sheet / (2 * perm)
    guess_w = sheet / (2 * donors)
    debye = np.sqrt(perm * kT / (e * donors))
    x = np.linspace(0, guess_w + 25 * debye, 2001)
    h = x[1] - x[0]
    V = e * donors / (2 * perm) * np.clip(guess_w - x, 0, None)**2
    V[-1] = 0.0
    cell = np.full(len(x) - 1, h)
    cell[0] = h / 2
    for _ in range(200):
        n, dn = density(V[:-1])
        residual = cell * e * (donors - n) / perm
        residual[0] += (V[0] - V[1]) / h - field
        residual[1:] += (2 * V[1:-1] - V[:-2] - V[2:]) / h
        bands = np.zeros((3, len(x) - 1))
        bands[0, 1:] = -1 / h
        bands[2, :-1] = -1 / h
        bands[1] = 2 / h - cell * e * dn / perm
        bands[1, 0] -= 1 / h
        step = solve_banded((1, 1), bands, -residual)
        V[:-1] += step
        if np.max(np.abs(step)) < 1e-8:
            return x, V
    raise AssertionError("Poisson solver did not converge")


# Depletion formulas against the Poisson solution at very small kT
small_kT = 1e-3
worst_barrier_error = 0.0
for sheet, donors, rel_perm in [(Ns, Nd, eps_r), (3e16, Nd, eps_r),
                                (Ns, 2 * Nd, eps_r), (Ns, Nd, 12.0)]:
    def boltzmann(V, donors=donors):
        n = donors * np.exp(-V / small_kT)
        return n, -n / small_kT
    x, V = solve_poisson(sheet, donors, rel_perm, small_kT, boltzmann)
    excess = V[0] - barrier_formula(sheet, donors, rel_perm)
    worst_barrier_error = max(worst_barrier_error, abs(excess - small_kT))
    debye = np.sqrt(rel_perm * eps0 * small_kT / (e * donors))
    edge = x[V > small_kT * np.log(2)][-1]   # electron density is Nd/2 here
    assert abs(edge - sheet / (2 * donors)) < 1.5 * debye
assert worst_barrier_error < 2e-5

barrier = barrier_formula(Ns, Nd, eps_r)
w = Ns / (2 * Nd)
peak_field = e * Ns / (2 * eps)
assert abs(barrier - 0.81) < 0.01

# Normalized Fermi-Dirac integrals as a series, valid for eta < 0
terms = np.arange(1, 81)


def fermi(order, eta):
    coeff = (-1.0)**(terms + 1) / terms**(order + 1.0)
    return np.exp(np.multiply.outer(eta, terms)) @ coeff


direct = quad(lambda y: 4 / np.sqrt(np.pi) * y**2
              / (1 + np.exp(y * y + 1.2)), 0, 8)[0]
assert abs(direct / fermi(0.5, -1.2) - 1) < 1e-7


def barrier_with_tail(T):
    """Barrier with Fermi-Dirac electrons, tail formula, band edge - E_F."""
    kT = const.k * T / e
    Nc = 2 * (mass * const.k * T / (2 * np.pi * hbar**2))**1.5
    eta = brentq(lambda s: Nc * fermi(0.5, s) - Nd, -10, -0.3)

    def density(V):
        s = eta - V / kT
        return Nc * fermi(0.5, s), -Nc * fermi(-0.5, s) / kT
    V = solve_poisson(Ns, Nd, eps_r, kT, density)[1]
    tail = kT * fermi(1.5, eta) / fermi(0.5, eta)
    assert abs(V[0] - barrier - tail) < 1e-4
    return V[0], tail, -eta * kT


full_300, tail_300, fermi_depth_300 = barrier_with_tail(300.0)
full_400, tail_400, fermi_depth_400 = barrier_with_tail(400.0)

# Tunnelling: transmission from the Schroedinger equation on a grid
kT = const.k * 300.0 / e
grid = np.linspace(-w, w, 2401)
h = grid[1] - grid[0]
profile = barrier * (1 - np.abs(grid) / w)**2
energy = np.linspace(0.3, barrier + 0.5, 1200)
scale = 2 * mass * e * h**2 / hbar**2
q = np.arccos(1 - scale * energy / 2)        # lattice phase per grid step
right, here = np.exp(1j * q), np.ones_like(q, dtype=complex)
for potential in profile[::-1]:
    right, here = here, (2 - scale * (energy - potential)) * here - right
incident = (right - here * np.exp(-1j * q)) / (2j * np.sin(q))
transmission = 1 / np.abs(incident)**2
assert np.all(transmission < 1 + 1e-6)
weight = transmission * np.exp((barrier - energy) / kT) / kT
enhancement = np.sum((weight[1:] + weight[:-1]) / 2 * np.diff(energy))
lowering = kT * np.log(enhancement)

# WKB estimate of the same enhancement, from the parabolic-barrier action
E00 = hbar / 2 * np.sqrt(Nd / (mass * eps))


def wkb_weight(delta):
    ratio = 1 - delta / barrier
    action = 2 * barrier / E00 * (np.sqrt(1 - ratio)
                                  - ratio * np.arccosh(1 / np.sqrt(ratio)))
    return np.exp(delta / kT - action) / kT


wkb_lowering = kT * np.log(1 + quad(wkb_weight, 0, 0.6, limit=200)[0])
assert abs(wkb_lowering - lowering) < kT / 2   # WKB is rough near the top

# Scatter of the barrier from random donors between grounded planes at +-w
fourier = quad(lambda k: (np.tanh(k) / k - 1 + np.tanh(k)**2) / (2 * k),
               0, np.inf, limit=200)[0]
scatter = np.sqrt(Nd * (e / eps)**2 * w / (4 * np.pi) * fourier)
images = np.arange(-100, 101)
signs = (-1.0)**images
image_weight = signs.copy()
image_weight[[0, -1]] /= 2                    # averages the last partial sums
nodes, gauss = np.polynomial.legendre.leggauss(50)
integral = 0.0
for low, high in [(0.0, 1.0), (1.0, 8.0)]:
    for node, g in zip(nodes, gauss):
        r = low + (high - low) * (node + 1) / 2
        mu_max = min(1.0, 1 / r)
        mu = mu_max * (nodes + 1) / 2
        z_image = 2 * images + signs * (r * mu)[:, None]
        rho2 = (r * r * (1 - mu**2))[:, None]
        green = (image_weight / np.sqrt(rho2 + z_image**2)).sum(axis=1)
        inner = np.sum(gauss * green**2) * mu_max / 2
        integral += g * (high - low) / 2 * r * r * inner
scatter_images = np.sqrt(Nd * (e / (4 * np.pi * eps))**2
                         * w * 4 * np.pi * integral)
assert abs(scatter_images / scatter - 1) < 2e-3

one_sided = e * Ns**2 / (2 * eps * Nd)
needed = np.sqrt(8 * eps * Nd * 0.81 / e)
assert full_400 < gap

print(f"interface electron density: {Ns:.2e} m^-2")
print(f"donor density: {Nd:.2e} m^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"absolute permittivity: {eps:.4e} F/m")
print(f"interface charge, magnitude: {e * Ns * 100:.3f} uC/cm2")
print(f"depletion width, each side: {w * 1e9:.2f} nm")
print(f"peak field: {peak_field * 1e-8:.3f} MV/cm")
print(f"barrier, depletion formula: {barrier:.4f} eV")
print(f"same barrier in joules: {barrier * e:.3e} J")
print(f"barrier for Ns = 5.45e16 m^-2: "
      f"{barrier_formula(5.45e16, Nd, eps_r):.3f} eV")
print(f"barrier for Ns = 5.55e16 m^-2: "
      f"{barrier_formula(5.55e16, Nd, eps_r):.3f} eV")
print(f"Ns that gives exactly 0.81 eV: {needed:.3e} m^-2")
print(f"wrong one-sided barrier: {one_sided:.2f} eV")
print(f"largest Poisson test deviation: {worst_barrier_error:.1e} eV")
print(f"effective mass (rough, ZnO): {mass_ratio:.2f} electron masses")
print(f"band gap (rough, ZnO): {gap:.1f} eV")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print(f"tail correction at 300 K: {tail_300:.4f} eV")
print(f"barrier with tail at 300 K: {full_300:.3f} eV")
print(f"tail correction at 400 K: {tail_400:.4f} eV")
print(f"barrier with tail at 400 K: {full_400:.3f} eV")
print(f"bulk band edge above Fermi level, 300 K: {fermi_depth_300:.3f} eV")
print(f"barrier top above Fermi level, 300 K: "
      f"{full_300 + fermi_depth_300:.3f} eV")
print(f"tunnelling energy E00: {E00:.4f} eV")
print(f"current enhancement by tunnelling, 300 K: {enhancement:.2f}")
print(f"equivalent barrier lowering, 300 K: {lowering:.3f} eV")
print(f"same lowering from WKB: {wkb_lowering:.3f} eV")
print(f"mean donor spacing Nd^(-1/3): {Nd**(-1 / 3) * 1e9:.1f} nm")
print(f"barrier scatter from random donors (rms): {scatter:.3f} eV")
print(f"barrier divided by band gap: {barrier / gap:.2f}")
print("every check passed")
```

Running it gives:

```
interface electron density: 5.50e+16 m^-2
donor density: 1.00e+24 m^-3
relative permittivity: 8.5
absolute permittivity: 7.5261e-11 F/m
interface charge, magnitude: 0.881 uC/cm2
depletion width, each side: 27.50 nm
peak field: 0.585 MV/cm
barrier, depletion formula: 0.8050 eV
same barrier in joules: 1.290e-19 J
barrier for Ns = 5.45e16 m^-2: 0.790 eV
barrier for Ns = 5.55e16 m^-2: 0.820 eV
Ns that gives exactly 0.81 eV: 5.517e+16 m^-2
wrong one-sided barrier: 3.22 eV
largest Poisson test deviation: 4.4e-08 eV
effective mass (rough, ZnO): 0.28 electron masses
band gap (rough, ZnO): 3.3 eV
thermal energy at 300 K: 0.0259 eV
tail correction at 300 K: 0.0271 eV
barrier with tail at 300 K: 0.832 eV
tail correction at 400 K: 0.0355 eV
barrier with tail at 400 K: 0.840 eV
bulk band edge above Fermi level, 300 K: 0.031 eV
barrier top above Fermi level, 300 K: 0.864 eV
tunnelling energy E00: 0.0120 eV
current enhancement by tunnelling, 300 K: 7.50
equivalent barrier lowering, 300 K: 0.052 eV
same lowering from WKB: 0.053 eV
mean donor spacing Nd^(-1/3): 10.0 nm
barrier scatter from random donors (rms): 0.070 eV
barrier divided by band gap: 0.24
every check passed
```
